# Gas Released by Air-Saturated Water Heated from 25 to 60 °C: a program that tests the result

```python
"""Gas released by air-saturated water heated at constant pressure.
Result under test: in a sealed isobaric system the gas volume V = g R T2
obeys sum_i n_i/(a_i+g) = P-pw(T2); in contact with fresh moist air it is
V = m R T2 sum_i y_i k_i(T1) [(P-pw(T1))/(P-pw(T2)) - k_i(T2)/k_i(T1)].
n_i: dissolved amount at T1 (umol); k_i: Henry constant (umol/(kg kPa));
a_i = m k_i(T2); y_i: dry-air fraction; pw: water vapour pressure (kPa);
m: water mass (kg); g: gas amount per pressure (umol/kPa).
Arrays list oxygen first, nitrogen second. Material data are rough values.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize

R = constants.R
P = constants.atm / 1000.0
ZERO_C = constants.zero_Celsius
T1, T2, T_BOIL = ZERO_C + 25, ZERO_C + 60, ZERO_C + 100
T_REF = T1
MASS = 0.997                           # kg in one litre of cold water
Y = np.array([0.21, 0.79])
K_REF = np.array([12.5, 6.5])          # umol/(kg kPa) at 25 C
H_REF = np.array([-12e3, -10e3])       # J/mol, dissolution at 25 C
CP = np.array([200.0, 200.0])          # J/(mol K), dissolution
H_VAP, CP_VAP = 41e3, -40.0            # J/mol at boiling, J/(mol K)


def log_ratio(T, T0, enthalpy, heat_capacity):
    """Integral of enthalpy(T)/(R T^2) from T0 to T."""
    return (-(enthalpy - heat_capacity * T0) / R * (1 / T - 1 / T0)
            + heat_capacity / R * np.log(T / T0))


def vapour_pressure(T):
    return P * np.exp(log_ratio(T, T_BOIL, H_VAP, CP_VAP))


def henry(T, k_ref=K_REF, h_ref=H_REF, cp=CP):
    return k_ref * np.exp(log_ratio(T, T_REF, h_ref, cp))


def flash(n, a, dry_pressure):
    """Gas amount per pressure when gas and liquid share n."""
    if np.sum(n / a) <= dry_pressure:
        return 0.0
    return brentq(lambda g: np.sum(n / (a + g)) - dry_pressure,
                  0.0, np.sum(n) / dry_pressure)


def to_mL(g, T=T2):
    return g * R * T * 1e-3


def sealed_volume(T=T2, y=Y, k_ref=K_REF, h_ref=H_REF, cp=CP,
                  vapour=1.0, extra=0.0):
    start = MASS * henry(T1, k_ref, h_ref, cp) * y
    start = start * (P - vapour * vapour_pressure(T1))
    capacity = MASS * henry(T, k_ref, h_ref, cp)
    dry_pressure = P + extra - vapour * vapour_pressure(T)
    return to_mL(flash(start, capacity, dry_pressure), T)


# Temperature laws against direct integration of their slopes.
for T0, h, c, T in [(T_REF, H_REF[0], CP[0], T2),
                    (T_REF, H_REF[1], CP[1], T2),
                    (T_BOIL, H_VAP, CP_VAP, T1),
                    (T_BOIL, H_VAP, CP_VAP, T2)]:
    numeric = quad(lambda t: (h + c * (t - T0)) / (R * t * t), T0, T)[0]
    assert abs(numeric - log_ratio(T, T0, h, c)) < 1e-9

pw1, pw2 = vapour_pressure(T1), vapour_pressure(T2)
# Rough known sizes of the vapour pressure: 3 and 20 kPa.
assert abs(pw1 - 3) < 0.5 and abs(pw2 - 20) < 1
k1, k2 = henry(T1), henry(T2)
n = MASS * k1 * Y * (P - pw1)
a = MASS * k2
dry = P - pw2

# Closed formula for two gases: positive root of a quadratic.
b = dry * a.sum() - n.sum()
c0 = dry * a[0] * a[1] - n[0] * a[1] - n[1] * a[0]
g_sealed = (-b + np.sqrt(b * b - 4 * dry * c0)) / (2 * dry)
V_sealed = to_mL(g_sealed)


# Independent road: minimize the Gibbs energy over the gas-phase amounts.
def gibbs(x):
    liquid = n - x[:2]
    if np.min(x) <= 0 or np.min(liquid) <= 0:
        return 1e9
    gas_part = np.sum(x * np.log(x * P / x.sum()))
    liquid_part = np.sum(liquid * (np.log(liquid / a) - 1))
    return gas_part + liquid_part - x[2] * np.log(pw2)


x = np.array([50.0, 150.0, 40.0])
for _ in range(3):
    x = minimize(gibbs, x, method="Nelder-Mead",
                 options=dict(xatol=1e-6, fatol=1e-11,
                              maxiter=4000, maxfev=4000)).x
V_gibbs = x.sum() * R * T2 / P * 1e-3
# Near a minimum, rounding limits the location to about its square root.
assert abs(V_gibbs / V_sealed - 1) < 1e-4
assert abs(x[2] / x.sum() - pw2 / P) < 1e-4

# Open limit: formula against repeated contact with fresh moist air.
V_open = to_mL(MASS * np.sum(Y * k1 * ((P - pw1) / dry - k2 / k1)))
liquid, net = n.copy(), 0.0
for _ in range(100):
    total = liquid + 1000.0 * Y
    g = flash(total, a, dry)
    gas = total * g / (a + g)
    liquid = total - gas
    net += gas.sum() - 1000.0
V_sparged = to_mL(net / dry)
assert abs(V_sparged / V_open - 1) < 1e-7

# Ordering: both limits are means of h with different weights.
h_each = n / (Y * dry) - a
g_gibbs = V_gibbs / (R * T2 * 1e-3)
weights = Y / (a + g_gibbs)
assert abs(np.sum(weights * h_each) / weights.sum() / g_gibbs - 1) < 1e-3
assert abs(to_mL(np.sum(Y * h_each)) / V_sparged - 1) < 1e-7
assert h_each[0] > h_each[1] and a[0] > a[1] and V_gibbs < V_sparged

# Two actions of vapour.
V_no_vapour = sealed_volume(vapour=0.0)
V_inflated = V_no_vapour * P / dry
assert V_no_vapour < V_inflated < V_gibbs


# Bubbles taken away as they form; their gas is finally measured at T2.
def gradual(steps):
    liquid, released = n.copy(), 0.0
    for T in np.linspace(T1, T2, steps + 1)[1:]:
        capacity = MASS * henry(T)
        g = flash(liquid, capacity, P - vapour_pressure(T))
        gas = liquid * g / (capacity + g)
        liquid = liquid - gas
        released += gas.sum()
    return to_mL(released / dry)


V_gradual, V_finer = gradual(400), gradual(800)
assert abs(V_finer - V_gradual) < 0.01

# Driving pressure, and smallest pocket that can grow when its gases are
# in proportion to their dissolved-gas pressures n/a.
excess = np.sum(n / a) - dry
GAMMA = 66.0                           # mN/m, rough, at 60 C
r_min = 2 * GAMMA / excess             # um
n_pocket = lambda r: flash(n, a, dry + 2 * GAMMA / r)
assert n_pocket(1.01 * r_min) > 0 and n_pocket(0.99 * r_min) == 0

# Neglected effects and input uncertainty.
V_const_h = sealed_volume(cp=np.zeros(2))
V_argon = sealed_volume(y=np.array([0.219, 0.781]))
V_co2 = sealed_volume(y=np.array([0.21, 0.7896, 0.0004]),
                      k_ref=np.append(K_REF, 340.0),
                      h_ref=np.append(H_REF, -20e3),
                      cp=np.append(CP, 150.0))
head = 983.0 * constants.g * 0.10 / 1000
V_head = sealed_volume(extra=head)
curvature = 2 * GAMMA / 500.0
V_curved = sealed_volume(extra=curvature)
B_WATER = -8e-4                        # m3/mol, rough, at 60 C
nonideal = 100 * (pw2 / P) ** 2 * B_WATER * P * 1000 / (R * T2)

p_gas = n / (a + g_sealed)
released = p_gas * g_sealed


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Total pressure P", P, "kPa", 3)
show("Water mass in one cold litre", MASS, "kg", 3)
show("Dry-air fraction O2", 100 * Y[0], "%", 0)
show("Dry-air fraction N2", 100 * Y[1], "%", 0)
for i, name in enumerate(["O2", "N2"]):
    show(f"{name} Henry constant 25 C", k1[i], "umol/(kg kPa)")
    show(f"{name} Henry constant 60 C", k2[i], "umol/(kg kPa)")
    show(f"{name} ratio k(60 C)/k(25 C)", k2[i] / k1[i], "(no unit)", 4)
    show(f"{name} dissolution enthalpy 25 C", H_REF[i] / 1000, "kJ/mol", 0)
    show(f"{name} dissolution heat capacity", CP[i], "J/(mol K)", 0)
    show(f"{name} dissolved at start", n[i], "umol", 1)
    show(f"{name} released, sealed", released[i], "umol", 1)
    show(f"{name} single-gas volume RT2*h", to_mL(h_each[i]), "mL")
show("Vaporization enthalpy at boiling", H_VAP / 1000, "kJ/mol", 0)
show("Vaporization heat capacity", CP_VAP, "J/(mol K)", 0)
show("Vapour pressure 25 C", pw1, "kPa")
show("Vapour pressure 60 C", pw2, "kPa")
show("Dry-gas pressure 60 C", dry, "kPa")
show("Sealed volume, formula", V_sealed, "mL per litre", 3)
show("Sealed volume, Gibbs minimum", V_gibbs, "mL per litre", 3)
show("Open volume, formula", V_open, "mL per litre", 3)
show("Open volume, repeated contact", V_sparged, "mL per litre", 3)
show("O2 in dry part of sealed gas", 100 * p_gas[0] / dry, "%", 1)
show("Vapour in sealed gas", 100 * pw2 / P, "%", 1)
show("Sealed volume without vapour", V_no_vapour, "mL per litre")
show("Same gas inflated by vapour only", V_inflated, "mL per litre")
show("Sealed volume at 40 C", sealed_volume(ZERO_C + 40), "mL per litre")
show("Sealed volume at 50 C", sealed_volume(ZERO_C + 50), "mL per litre")
show("Volume with constant enthalpies", V_const_h, "mL per litre")
for d in (-1000.0, 1000.0):
    show(f"Volume, both enthalpies {d/1000:+.0f} kJ/mol",
         sealed_volume(h_ref=H_REF + d), "mL per litre")
show("Volume, bubbles removed gradually", V_finer, "mL per litre", 3)
show("Shift on halving its step", V_finer - V_gradual, "mL", 5)
show("Excess gas pressure before release", excess, "kPa", 1)
show("Surface tension 60 C (rough)", GAMMA, "mN/m", 0)
show("Smallest growing radius, gases in ratio of n/a", r_min, "um")
show("Shift from argon (O2-like)", V_argon - V_sealed, "mL", 3)
show("Shift from carbon dioxide", V_co2 - V_sealed, "mL", 3)
show("Pressure of 10 cm water head", head, "kPa", 3)
show("Shift from that head", V_head - V_sealed, "mL", 3)
show("Curvature pressure, radius 0.5 mm", curvature, "kPa", 3)
show("Shift from that curvature", V_curved - V_sealed, "mL", 3)
show("Volume change, virial term at fixed composition", nonideal, "%", 2)
print("checks complete")
```

Printed output:

```
Total pressure P: 101.325 kPa
Water mass in one cold litre: 0.997 kg
Dry-air fraction O2: 21 %
Dry-air fraction N2: 79 %
O2 Henry constant 25 C: 12.50 umol/(kg kPa)
O2 Henry constant 60 C: 8.67 umol/(kg kPa)
O2 ratio k(60 C)/k(25 C): 0.6937 (no unit)
O2 dissolution enthalpy 25 C: -12 kJ/mol
O2 dissolution heat capacity: 200 J/(mol K)
O2 dissolved at start: 256.8 umol
O2 released, sealed: 73.6 umol
O2 single-gas volume RT2*h: 17.74 mL
N2 Henry constant 25 C: 6.50 umol/(kg kPa)
N2 Henry constant 60 C: 4.91 umol/(kg kPa)
N2 ratio k(60 C)/k(25 C): 0.7551 (no unit)
N2 dissolution enthalpy 25 C: -10 kJ/mol
N2 dissolution heat capacity: 200 J/(mol K)
N2 dissolved at start: 502.4 umol
N2 released, sealed: 208.5 umol
N2 single-gas volume RT2*h: 8.13 mL
Vaporization enthalpy at boiling: 41 kJ/mol
Vaporization heat capacity: -40 J/(mol K)
Vapour pressure 25 C: 3.20 kPa
Vapour pressure 60 C: 20.08 kPa
Dry-gas pressure 60 C: 81.25 kPa
Sealed volume, formula: 9.617 mL per litre
Sealed volume, Gibbs minimum: 9.617 mL per litre
Open volume, formula: 10.145 mL per litre
Open volume, repeated contact: 10.145 mL per litre
O2 in dry part of sealed gas: 26.1 %
Vapour in sealed gas: 19.8 %
Sealed volume without vapour: 5.30 mL per litre
Same gas inflated by vapour only: 6.61 mL per litre
Sealed volume at 40 C: 3.89 mL per litre
Sealed volume at 50 C: 6.45 mL per litre
Volume with constant enthalpies: 11.70 mL per litre
Volume, both enthalpies -1 kJ/mol: 10.26 mL per litre
Volume, both enthalpies +1 kJ/mol: 8.94 mL per litre
Volume, bubbles removed gradually: 9.510 mL per litre
Shift on halving its step: -0.00015 mL
Excess gas pressure before release: 51.1 kPa
Surface tension 60 C (rough): 66 mN/m
Smallest growing radius, gases in ratio of n/a: 2.58 um
Shift from argon (O2-like): 0.070 mL
Shift from carbon dioxide: 0.016 mL
Pressure of 10 cm water head: 0.964 kPa
Shift from that head: -0.295 mL
Curvature pressure, radius 0.5 mm: 0.264 kPa
Shift from that curvature: -0.082 mL
Volume change, virial term at fixed composition: -0.11 %
checks complete
```
